# Stress-free and strain-clamped permittivity of a piezoelectric insulator: a program that tests the result

```python
"""Stress-free minus strain-clamped permittivity of an insulating crystal.

Result under test:  eps_free - eps_clamped = e S e^T,   S = inverse(C)
  e : proper piezoelectric tensor (3x6), relaxed ions
  C : elastic stiffness at fixed field (6x6), relaxed ions
  eps : electrode charge per reference area / voltage per reference thickness
Voigt order xx, yy, zz, yz, xz, xy, with engineering shear strains.
The model crystal uses Hartree atomic units (absolute eps = relative / 4 pi).
The GaN example uses rough typical material constants.
"""
import itertools
import numpy as np
from scipy import constants as sc

FOUR_PI = 4 * np.pi
LATTICE = np.array([[6.0, 0.0, 0.0], [0.5, 6.4, 0.0], [0.3, -0.4, 7.0]])
VOLUME = np.linalg.det(LATTICE)
ION_CHARGE = 2.0
POLARIZABILITY = 10.0
FIELD_STEP = 1e-5
STRAIN_STEP = 1e-5
INTERNAL = [6, 7, 8]
ALL_FREE = list(range(9))
FILM_FREE = [2, 3, 4] + INTERNAL


def deformation(strain):
    xx, yy, zz, yz, xz, xy = strain
    return np.array([[1 + xx, xy / 2, xz / 2],
                     [xy / 2, 1 + yy, yz / 2],
                     [xz / 2, yz / 2, 1 + zz]])


class Crystal:
    """Two ions per cell; variables are six strains and the ion position."""

    def __init__(self, shift):
        self.site = 0.5 * LATTICE.sum(axis=0) + np.array(shift)
        corners = np.array(list(itertools.product((0, 1), repeat=3)))
        self.corners = corners @ LATTICE
        pairs = np.array([[1, 0, 0], [0, 1, 0], [0, 0, 1],
                          [1, 1, 0], [1, -1, 0], [1, 0, 1],
                          [1, 0, -1], [0, 1, 1], [0, 1, -1]])
        self.like_bonds = pairs @ LATTICE
        unlike = np.linalg.norm(self.site - self.corners, axis=1)
        like = np.linalg.norm(self.like_bonds, axis=1)
        self.rest = np.concatenate([unlike, like])
        self.spring = np.concatenate([0.06 * np.exp(5.0 - unlike),
                                      np.full(len(like), 0.01)])
        self.start = np.concatenate([np.zeros(6), self.site])
        self.hessian = np.zeros((9, 9))
        for n in range(9):
            step = np.zeros(9)
            step[n] = 1e-5
            self.hessian[:, n] = (self.gradient(self.start + step, np.zeros(3))
                                  - self.gradient(self.start - step,
                                                  np.zeros(3))) / 2e-5
        assert np.linalg.eigvalsh((self.hessian + self.hessian.T) / 2)[0] > 0

    def enthalpy(self, x, nominal_field):
        F = deformation(x[:6])
        bonds = np.concatenate([x[6:] - self.corners, self.like_bonds])
        vectors = bonds @ F.T
        stretch = np.sqrt((vectors * vectors).sum(axis=1)) - self.rest
        energy = np.sum(self.spring * (stretch**2 / 2 - stretch**3 / 6))
        field = np.linalg.inv(F).T @ nominal_field
        square = field @ field
        energy = energy - ION_CHARGE * (nominal_field @ x[6:])
        energy = energy - POLARIZABILITY * square / 2
        return energy / VOLUME - np.linalg.det(F) * square / (2 * FOUR_PI)

    def gradient(self, x, nominal_field):
        result = np.zeros(9)
        for n in range(9):
            z = x.astype(complex)
            z[n] += 1e-30j
            result[n] = self.enthalpy(z, nominal_field).imag / 1e-30
        return result

    def relax(self, nominal_field, free, strain=None):
        x = self.start.copy()
        if strain is not None:
            x[:6] = strain
        block = self.hessian[np.ix_(free, free)]
        for _ in range(60):
            step = np.linalg.solve(block, self.gradient(x, nominal_field)[free])
            x[free] -= step
            if np.max(np.abs(step)) < 1e-13:
                return x
        raise RuntimeError("relaxation did not converge")


def polarization(x, nominal_field, branch=0):
    """Cartesian P; branch adds that many quanta along the third lattice vector."""
    F = deformation(x[:6])
    field = np.linalg.inv(F).T @ nominal_field
    dipole = F @ (ION_CHARGE * x[6:] + branch * LATTICE[2])
    return (dipole + POLARIZABILITY * field) / (VOLUME * np.linalg.det(F))


def electrode_charge(x, nominal_field):
    """Flux of D through the deformed faces of a unit reference cube."""
    F = deformation(x[:6])
    field = np.linalg.inv(F).T @ nominal_field
    D = field / FOUR_PI + polarization(x, nominal_field)
    return np.array([D @ np.cross(F[:, (i + 1) % 3], F[:, (i + 2) % 3])
                     for i in range(3)])


def field_derivative(crystal, free, observable):
    columns = []
    for j in range(3):
        E = np.zeros(3)
        E[j] = FIELD_STEP
        plus = observable(crystal.relax(E, free), E)
        minus = observable(crystal.relax(-E, free), -E)
        columns.append((plus - minus) / (2 * FIELD_STEP))
    return np.array(columns).T


def strain_derivative(crystal, observable):
    columns = []
    zero = np.zeros(3)
    for a in range(6):
        strain = np.zeros(6)
        strain[a] = STRAIN_STEP
        plus = observable(crystal.relax(zero, INTERNAL, strain), zero)
        minus = observable(crystal.relax(zero, INTERNAL, -strain), zero)
        columns.append((plus - minus) / (2 * STRAIN_STEP))
    return np.array(columns).T


def mismatch(a, b):
    return np.max(np.abs(a - b)) / np.max(np.abs(b))


def show(label, value, unit="", digits=5):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


# ---- Model crystal: direct permittivities against separate e and C ----
polar = Crystal([0.3, 0.2, 0.7])
eps_clamped = field_derivative(polar, INTERNAL, electrode_charge)
eps_free = field_derivative(polar, ALL_FREE, electrode_charge)
eps_film = field_derivative(polar, FILM_FREE, electrode_charge)
e_proper = strain_derivative(polar, electrode_charge)
stiffness = strain_derivative(polar, lambda x, E: polar.gradient(x, E)[:6])
compliance = np.linalg.inv(stiffness)
direct = eps_free - eps_clamped
formula = e_proper @ compliance @ e_proper.T
theorem_error = mismatch(direct, formula)
assert theorem_error < 1e-5
assert np.linalg.eigvalsh((direct + direct.T) / 2)[0] > 0
assert np.linalg.eigvalsh((stiffness + stiffness.T) / 2)[0] > 0

# Converse effects: stress at fixed cell, strain at zero stress.
field_stress = field_derivative(polar, INTERNAL,
                                lambda x, E: polar.gradient(x, E)[:6])
field_strain = field_derivative(polar, ALL_FREE, lambda x, E: x[:6])
stress_error = mismatch(field_stress, -e_proper.T)
strain_error = mismatch(field_strain, compliance @ e_proper.T)
assert stress_error < 1e-5 and strain_error < 1e-5
assert mismatch(field_strain.T @ e_proper.T, direct) < 1e-5

# Film: in-plane strains fixed, the other three strains relaxed.
f = [2, 3, 4]
film_formula = (e_proper[:, f] @ np.linalg.inv(stiffness[np.ix_(f, f)])
                @ e_proper[:, f].T)
film_error = mismatch(eps_film - eps_clamped, film_formula)
assert film_error < 1e-5
wrong_film = e_proper[:, f] @ compliance[np.ix_(f, f)] @ e_proper[:, f].T
assert mismatch(wrong_film, film_formula) > 1e-2

# Cartesian polarization: one improper and one proper factor, branch dependent.
cartesian = []
naive_errors = []
for branch in (0, 1):
    def observed(x, E, branch=branch):
        return polarization(x, E, branch)
    change = (field_derivative(polar, ALL_FREE, observed)
              - field_derivative(polar, INTERNAL, observed))
    e_improper = strain_derivative(polar, observed)
    P_start = observed(polar.start, np.zeros(3))
    assert mismatch(change, e_improper @ compliance @ e_proper.T) < 1e-5
    assert abs(e_improper[2, 0] - e_proper[2, 0] + P_start[2]) < 1e-7
    assert abs(e_improper[2, 2] - e_proper[2, 2]) < 1e-7
    naive = e_improper @ compliance @ e_improper.T
    naive_errors.append(mismatch(naive, direct))
    cartesian.append(change)
assert min(naive_errors) > 1e-2
assert mismatch(cartesian[0], cartesian[1]) > 1e-2

# A crystal with inversion symmetry must show no difference.
central = Crystal([0.0, 0.0, 0.0])
central_change = (field_derivative(central, ALL_FREE, electrode_charge)
                  - field_derivative(central, INTERNAL, electrode_charge))
central_size = FOUR_PI * np.max(np.abs(central_change))
assert central_size < 1e-6

print("MODEL CRYSTAL (relative permittivity, zz)")
show("clamped", FOUR_PI * eps_clamped[2, 2], digits=7)
show("film", FOUR_PI * eps_film[2, 2], digits=7)
show("stress-free", FOUR_PI * eps_free[2, 2], digits=7)
show("free - clamped, direct", FOUR_PI * direct[2, 2], digits=7)
show("free - clamped, e S e", FOUR_PI * formula[2, 2], digits=7)
show("largest relative error, theorem", theorem_error, digits=2)
show("same, field-induced stress", stress_error, digits=2)
show("same, field-induced strain", strain_error, digits=2)
show("same, film formula", film_error, digits=2)
show("Cartesian difference, branch 0", FOUR_PI * cartesian[0][2, 2])
show("Cartesian difference, branch 1", FOUR_PI * cartesian[1][2, 2])
show("centrosymmetric difference", central_size, digits=2)

# ---- GaN layer: rough typical constants ----
C11, C12, C13, C33, C44 = 370e9, 145e9, 105e9, 400e9, 105e9
e31, e33, e15 = -0.40, 0.70, -0.30
clamped33, clamped11 = 10.0, 9.0
thickness, field = 20e-9, 5e7
C_gan = np.diag([C11, C11, C33, C44, C44, (C11 - C12) / 2])
C_gan[0, 1] = C_gan[1, 0] = C12
C_gan[0, 2] = C_gan[2, 0] = C_gan[1, 2] = C_gan[2, 1] = C13
e_gan = np.zeros((3, 6))
e_gan[0, 4] = e_gan[1, 3] = e15
e_gan[2, :3] = e31, e31, e33
S_gan = np.linalg.inv(C_gan)
d_gan = e_gan @ S_gan
delta = d_gan @ e_gan.T / sc.epsilon_0
denominator = (C11 + C12) * C33 - 2 * C13**2
closed33 = ((C11 + C12) * e33**2 - 4 * C13 * e31 * e33
            + 2 * C33 * e31**2) / denominator / sc.epsilon_0
assert abs(closed33 / delta[2, 2] - 1) < 1e-12
assert abs(e15**2 / C44 / sc.epsilon_0 / delta[0, 0] - 1) < 1e-12
film_block = np.linalg.solve(C_gan[np.ix_(f, f)], e_gan[2, f])
delta_film = e_gan[2, f] @ film_block / sc.epsilon_0
assert abs(e33**2 / C33 / sc.epsilon_0 / delta_film - 1) < 1e-12

bohr = sc.physical_constants["Bohr radius"][0]
hartree = sc.physical_constants["Hartree energy"][0]
e_atomic = e_gan * bohr**2 / sc.e
S_atomic = S_gan * hartree / bohr**3
delta_atomic = FOUR_PI * e_atomic @ S_atomic @ e_atomic.T
assert abs(delta_atomic[2, 2] / delta[2, 2] - 1) < 1e-7

film33 = clamped33 + delta_film
free33 = clamped33 + delta[2, 2]
cap_clamped = sc.epsilon_0 * clamped33 / thickness
cap_film = sc.epsilon_0 * film33 / thickness
P_spont = -0.03
e_wrong = np.array([e31 - P_spont, e31 - P_spont, e33, 0, 0, 0])
delta_wrong = e_wrong @ S_gan @ e_wrong / sc.epsilon_0

print("GaN LAYER (rough typical inputs)")
print("C11 C12 C13 C33 C44:",
      *[f"{c / 1e9:.0f}" for c in (C11, C12, C13, C33, C44)], "GPa")
print(f"e31 e33 e15: {e31:.2f} {e33:.2f} {e15:.2f} C/m2")
print(f"clamped eps33, eps11: {clamped33:.1f}, {clamped11:.1f}")
print(f"thickness, field: {thickness*1e9:.0f} nm, {field/1e8:.1f} MV/cm")
print(f"d31, d33: {d_gan[2,0]*1e12:.3f}, {d_gan[2,2]*1e12:.3f} pm/V")
show("free - clamped eps33", delta[2, 2], digits=4)
show("free - clamped eps11", delta[0, 0], digits=4)
show("film - clamped eps33", delta_film, digits=4)
print(f"film eps33, free eps33: {film33:.3f}, {free33:.3f}")
show("free eps11", clamped11 + delta[0, 0], digits=4)
show("film shift / clamped eps33", 100 * delta_film / clamped33, "%", 3)
show("free shift / clamped eps33", 100 * delta[2, 2] / clamped33, "%", 3)
show("clamped capacitance", cap_clamped * 100, "uF/cm2", 4)
show("film capacitance", cap_film * 100, "uF/cm2", 4)
show("clamped oxide-equivalent thickness",
     3.9 * thickness * 1e9 / clamped33, "nm", 4)
show("film oxide-equivalent thickness",
     3.9 * thickness * 1e9 / film33, "nm", 4)
show("film normal strain at field", film_block[0] * field, digits=3)
show("free normal strain at field", d_gan[2, 2] * field, digits=3)
show("spontaneous polarization (rough)", P_spont, "C/m2", 2)
show("eps33 shift with improper e twice", delta_wrong, digits=4)

# ---- Sizes of neglected effects; all material inputs are rough ----
temperature, mass = 300.0, 0.2 * sc.m_e
electrode_density, background = 1e25, 1e22
fermi = sc.hbar**2 * (3*np.pi**2*electrode_density)**(2/3) / (2*mass)
eps_abs = sc.epsilon_0 * film33
screening = np.sqrt(2*eps_abs*fermi / (3*electrode_density*sc.e**2))
series_loss = screening / (thickness + screening)
donor_ratio = background * sc.e * thickness / (eps_abs * field)
maxwell_ratio = eps_abs * field / (2 * e33)
pyro, heat_capacity = 5e-6, 3e6
adiabatic = pyro**2 * temperature / (heat_capacity * sc.epsilon_0)
barrier, optical_eps = 1.0 * sc.e, 5.3
lowering = np.sqrt(sc.e**3 * field / (FOUR_PI*sc.epsilon_0*optical_eps))
thermal = sc.k * temperature
richardson = FOUR_PI * sc.e * mass * sc.k**2 / sc.h**3
emission = richardson*temperature**2*np.exp(-(barrier-lowering)/thermal)
exponent = 4*np.sqrt(2*mass)*barrier**1.5/(3*sc.hbar*sc.e*field)
tunnel = (sc.e**3 * field**2 * sc.m_e / (8*np.pi*sc.h*mass*barrier)
          * np.exp(-exponent))
voltage = field * thickness
conductance = (emission*lowering/(2*thermal) + tunnel*(2+exponent)) / voltage
loss = conductance / (2*np.pi*1e6*cap_film)
sound = np.sqrt(C33 / 6150.0)

print("NEGLECTED EFFECTS (rough estimates)")
print(f"electrode, background donors: {electrode_density/1e6:.0e}, "
      f"{background/1e6:.0e} cm-3")
show("electrode screening length", screening * 1e9, "nm", 3)
show("capacitance lost to screening", 100 * series_loss, "%", 3)
show("donor charge / electrode charge", 100 * donor_ratio, "%", 2)
show("Maxwell stress / piezo stress", 100 * maxwell_ratio, "%", 2)
show("field / rough 3 MV/cm breakdown", field / 3e8, digits=2)
show("thermionic leakage, 1 eV barrier", emission / 1e4, "A/cm2", 2)
show("Fermi-level tunnel leakage, 1 eV barrier", tunnel / 1e4, "A/cm2", 2)
# Thermally assisted tunnelling, left out here, can dominate the leakage.
show("1 MHz loss tangent without thermally assisted tunnelling", loss, digits=2)
show("eps change, 100 K at 1e-4 per K", 100 * 1e-4 * 100, "%", 2)
show("isothermal - adiabatic eps33", adiabatic, digits=2)
show("film acoustic crossover v/(2 pi t)",
     sound / (2*np.pi*thickness) / 1e9, "GHz", 2)
show("0.5 mm substrate resonance v/(2L)", sound/(2*5e-4)/1e6, "MHz", 2)
print("PASS")
```

It prints:

```
MODEL CRYSTAL (relative permittivity, zz)
clamped: 3.361643
film: 3.375562
stress-free: 3.661634
free - clamped, direct: 0.2999909
free - clamped, e S e: 0.2999908
largest relative error, theorem: 6e-07
same, field-induced stress: 1e-08
same, field-induced strain: 8.5e-08
same, film formula: 7.5e-08
Cartesian difference, branch 0: -0.65646
Cartesian difference, branch 1: -1.5502
centrosymmetric difference: 1.9e-07
GaN LAYER (rough typical inputs)
C11 C12 C13 C33 C44: 370 145 105 400 105 GPa
e31 e33 e15: -0.40 0.70 -0.30 C/m2
clamped eps33, eps11: 10.0, 9.0
thickness, field: 20 nm, 0.5 MV/cm
d31, d33: -1.269, 2.416 pm/V
free - clamped eps33: 0.3057
free - clamped eps11: 0.09681
film - clamped eps33: 0.1384
film eps33, free eps33: 10.138, 10.306
free eps11: 9.097
film shift / clamped eps33: 1.38 %
free shift / clamped eps33: 3.06 %
clamped capacitance: 0.4427 uF/cm2
film capacitance: 0.4488 uF/cm2
clamped oxide-equivalent thickness: 7.8 nm
film oxide-equivalent thickness: 7.694 nm
film normal strain at field: 8.75e-05
free normal strain at field: 0.000121
spontaneous polarization (rough): -0.03 C/m2
eps33 shift with improper e twice: 0.289
NEGLECTED EFFECTS (rough estimates)
electrode, background donors: 1e+19, 1e+16 cm-3
electrode screening length: 1.78 nm
capacitance lost to screening: 8.16 %
donor charge / electrode charge: 0.71 %
Maxwell stress / piezo stress: 0.32 %
field / rough 3 MV/cm breakdown: 0.17
thermionic leakage, 1 eV barrier: 3.1e-09 A/cm2
Fermi-level tunnel leakage, 1 eV barrier: 5.6e-21 A/cm2
1 MHz loss tangent without thermally assisted tunnelling: 2.5e-09
eps change, 100 K at 1e-4 per K: 1 %
isothermal - adiabatic eps33: 0.00028
film acoustic crossover v/(2 pi t): 64 GHz
0.5 mm substrate resonance v/(2L): 8.1 MHz
PASS
```
